\section{Subspectrality of conjugated systems: mirror factors and nodal embeddings}

\subsection{Conventions and statement}

A planar conjugated system is described by a graph $G$ with one vertex for each atom that contributes a $p_z$ orbital. The orbitals are taken as orthonormal, all Coulomb integrals equal $\alpha$, and all resonance integrals between bonded atoms equal $\beta<0$. Other matrix elements are zero. An orbital energy is then $E=\alpha+x\beta$, where the level $x$ is an eigenvalue of the adjacency matrix $A$. The characteristic polynomial is
\begin{equation}
P(G;x)=\det(x\mathbf 1-A).
\label{eq:charpoly}
\end{equation}
Fragments may carry real bond weights and self-loops. A bond of weight $w$ puts $w$ into both off-diagonal positions of $A$, and a loop of weight $h$ puts $h$ on the diagonal.

A graph $H$ is called subspectral to $G$ when $P(H;x)$ divides $P(G;x)$. Since the matrices are real and symmetric, this means that each level of $H$ occurs in $G$ at least as often as in $H$. The chain of $n$ atoms is written $L_n$; allyl is $L_3$.

Let a mirror plane perpendicular to the molecular plane map the system onto itself. It divides the atoms into a half $S$, the mirror images $S'$, and a set $C$ of atoms on the plane. Bonds between $S$ and $S'$ are assumed to join an atom to its own image, so that the plane bisects them. In the order $S,C,S'$ the matrix reads
\begin{equation}
A=\begin{pmatrix} B&V&D\\ V^{T}&K&V^{T}\\ D&V&B\end{pmatrix},
\label{eq:blocks}
\end{equation}
where $B$ holds the bonds and loops within one half, $V$ the bonds from a half to the plane, $K$ the bonds and loops among on-plane atoms, and the diagonal matrix $D$ the weights of the bisected bonds. Two fragments are defined by
\begin{equation}
A_+=\begin{pmatrix} B+D&\sqrt2\,V\\ \sqrt2\,V^{T}&K\end{pmatrix},
\qquad A_-=B-D .
\label{eq:fragments}
\end{equation}
In the symmetric fragment $G_+$ a bisected bond of weight 1 becomes a loop $+1$, and an on-plane atom is joined to the half with weight $\sqrt2$. In the antisymmetric fragment $G_-$ the bisected bond becomes a loop $-1$, and the on-plane atoms are deleted. Bonds among on-plane atoms keep their weight in $G_+$.

Three statements are to be proved.
\begin{enumerate}
\item[(i)] The polynomial factorises as $P(G)=P(G_+)\,P(G_-)$.
\item[(ii)] For $a,b\ge1$, $L_a$ is subspectral to $L_b$ exactly when $a+1$ divides $b+1$.
\item[(iii)] Anthracene has each of the allyl levels $\sqrt2$ and $-\sqrt2$ exactly twice, but lacks the allyl level $0$. It therefore shares two levels with allyl without allyl being subspectral to it.
\end{enumerate}

For anthracene the atoms are labelled as two rows $t_1,\dots,t_7$ and $b_1,\dots,b_7$. Neighbours within a row are bonded, and the rungs $t_jb_j$ exist for $j=1,3,5,7$. The three hexagons lie between successive rungs. One mirror, $\mu$, exchanges $t_j$ with $b_j$; the other, $\nu$, sends $j$ to $8-j$ in both rows.

\subsection{First derivation: determinants and division of polynomials}

\paragraph{The mirror factors.}
Subtract the third block row of $x\mathbf 1-A$ from the first, then add the first block column to the third. Neither operation changes the determinant, and the result is block triangular:
\begin{equation}
P(G)=\det\begin{pmatrix}
x\mathbf 1-B+D&0&0\\
-V^{T}&x\mathbf 1-K&-2V^{T}\\
-D&-V&x\mathbf 1-B-D
\end{pmatrix}.
\label{eq:triangular}
\end{equation}
The first diagonal block has determinant $P(G_-)$. In the remaining two-by-two block array, divide each on-plane row by $\sqrt2$ and multiply each on-plane column by $\sqrt2$. These factors cancel in the determinant, leave $x\mathbf 1-K$ unchanged, and turn the couplings $-2V^T$ and $-V$ into $-\sqrt2\,V^T$ and $-\sqrt2\,V$. Reordering rows and columns together gives $x\mathbf 1-A_+$. Hence
\begin{equation}
P(G)=P(G_+)\,P(G_-),
\label{eq:factor}
\end{equation}
which is statement (i). The argument permits loops and unequal weights, provided that the mirror preserves them, so a fragment with a mirror of its own can be factorised again.

\paragraph{The chains.}
Put $p_k(x)=P(L_{k-1};x)$ for $k\ge2$, with $p_0=0$ and $p_1=1$. Expansion of the determinant at an end atom gives
\begin{equation}
p_{k+1}=x\,p_k-p_{k-1}\qquad(k\ge1),
\label{eq:recursion}
\end{equation}
so $p_k$ has degree $k-1$ for $k\ge1$. For $s\ge1$ and $t\ge1$ the polynomials obey
\begin{equation}
p_{s+t}=p_{s+1}p_t-p_s\,p_{t-1}.
\label{eq:cut}
\end{equation}
At $t=1$ this is $p_{s+1}=p_{s+1}$, and at $t=2$ it is the recursion. Both sides satisfy \eqref{eq:recursion} as functions of $t$, so the identity follows for every larger $t$.

Now take $s=a+1$ and work modulo $p_s$. Equation \eqref{eq:cut} becomes
\begin{equation}
p_{s+t}\equiv p_{s+1}\,p_t \pmod{p_s},
\label{eq:mod}
\end{equation}
which also holds at $t=0$, where both sides are congruent to zero. Write $b+1=qs+r$ with integers $q\ge0$ and $0\le r<s$. Applying \eqref{eq:mod} $q$ times yields
\begin{equation}
p_{b+1}\equiv p_{s+1}^{\,q}\,p_r \pmod{p_s}.
\label{eq:remainder}
\end{equation}
A common divisor of $p_{s+1}$ and $p_s$ also divides $p_{s-1}=x p_s-p_{s+1}$. Repetition of this step brings it down to a divisor of $p_1=1$. Thus $p_{s+1}$ and $p_s$ are coprime, and $p_s$ divides $p_{b+1}$ exactly when it divides $p_r$.

If $r=0$, then $p_r=0$ and the division succeeds. If $r\ge1$, then $p_r$ is a nonzero polynomial of degree $r-1$, which is less than the degree $s-1$ of $p_s$, and the division fails. Therefore
\begin{equation}
P(L_a)\mid P(L_b)\quad\Longleftrightarrow\quad (a+1)\mid(b+1),
\label{eq:chainresult}
\end{equation}
which is statement (ii).

The case $b=2a+1$ shows the mirror directly. The central atom of $L_{2a+1}$ lies on the plane, so $G_-$ is $L_a$, while $G_+$ is a chain of $a+1$ atoms whose last bond has weight $\sqrt2$. Equation \eqref{eq:factor} gives
\begin{equation}
P(L_{2a+1})=p_{a+1}\,(x\,p_{a+1}-2p_a)=p_{a+1}\,(p_{a+2}-p_a).
\label{eq:oddchain}
\end{equation}
For $a=1$ this is allyl itself. Its antisymmetric fragment is one atom with polynomial $x$, and its symmetric fragment is a pair joined with weight $\sqrt2$ and polynomial $x^2-2$.

\paragraph{Anthracene.}
The mirror $\mu$ bisects the four rungs and contains no atom. Its fragments are chains of seven atoms with loops $\varepsilon$ at positions $1,3,5,7$, where $\varepsilon=+1$ for $G_+$ and $\varepsilon=-1$ for $G_-$. These loops are preserved by $\nu$, whose plane passes through position 4. The second factorisation thus produces an antisymmetric fragment with positions $1,2,3$ and a symmetric one with positions $1,2,3,4$:
\begin{equation}
T_\varepsilon=\begin{pmatrix}\varepsilon&1&0\\1&0&1\\0&1&\varepsilon\end{pmatrix},
\qquad
F_\varepsilon=\begin{pmatrix}\varepsilon&1&0&0\\1&0&1&0\\0&1&\varepsilon&\sqrt2\\0&0&\sqrt2&0\end{pmatrix}.
\label{eq:TF}
\end{equation}
Let $y=x^2-\varepsilon x$. The leading two-by-two determinant of $x\mathbf 1-F_\varepsilon$ is $y-1$. Expansion at the last atom gives
\begin{equation}
\det(x\mathbf 1-T_\varepsilon)=(x-\varepsilon)(y-1)-(x-\varepsilon)
=(x-\varepsilon)(x-2\varepsilon)(x+\varepsilon),
\label{eq:T}
\end{equation}
where $\varepsilon^2=1$ was used in the last step. One more expansion gives
\begin{equation}
\begin{aligned}
\det(x\mathbf 1-F_\varepsilon)&=x(x-\varepsilon)(y-2)-2(y-1)\\
&=y^2-4y+2=(x^2-2)(x^2-2\varepsilon x-1).
\end{aligned}
\label{eq:F}
\end{equation}
The factor $x^2-2$ is the polynomial of the symmetric allyl fragment, and it appears once for each sign of $\varepsilon$. The product of all four determinants is
\begin{equation}
\begin{aligned}
P(\text{anthracene})={}&(x^2-2)^2(x^2-2x-1)(x^2+2x-1)\\
&\times(x^2-1)^2(x^2-4).
\end{aligned}
\label{eq:anthracene}
\end{equation}
At $x^2=2$ the factors after the first multiply to $(1-2x)(1+2x)(1)(-2)=(1-8)(-2)$, which is not zero. Hence $\sqrt2$ and $-\sqrt2$ each occur exactly twice. At $x=0$ the product is $4\cdot(-1)(-1)\cdot1\cdot(-4)$, also nonzero, so the level $0$ is absent. This proves statement (iii).

The complete list of levels is $\pm(1+\sqrt2)$, $\pm2$, $\pm\sqrt2$ twice, $\pm1$ twice, and $\pm(\sqrt2-1)$. To four decimals, the three irrational magnitudes are 2.4142, 1.4142 and 0.4142.

\subsection{Second derivation: amplitudes and nodes}

This route starts again from the conventions and works with eigenvectors. For a vector $c$ of amplitudes, the level equation at an atom $i$ of a system with unit bonds and no loops is
\begin{equation}
x\,c_i=\sum_{j\sim i}c_j ,
\label{eq:local}
\end{equation}
where the sum runs over the bonded neighbours of $i$.

\paragraph{The mirror factors.}
Let $u$ be a normalised eigenvector of $A_-$ with level $x$. In the order $S,C,S'$, form
\begin{equation}
c^{-}=\tfrac1{\sqrt2}\,(u,\,0,\,-u).
\label{eq:minus}
\end{equation}
Application of $A$ gives $(B-D)u/\sqrt2=xu/\sqrt2$ on $S$, the opposite vector on $S'$, and $V^T(u-u)/\sqrt2=0$ on $C$. Thus $c^-$ is an eigenvector of $A$ with the same level, and the on-plane atoms are its nodes.

Let $(v,w)$ be a normalised eigenvector of $A_+$ with level $x$, and form
\begin{equation}
c^{+}=\left(\tfrac{v}{\sqrt2},\,w,\,\tfrac{v}{\sqrt2}\right).
\label{eq:plus}
\end{equation}
On either half, $A$ gives
\begin{equation}
\tfrac1{\sqrt2}(B+D)v+Vw=\tfrac1{\sqrt2}\left[(B+D)v+\sqrt2\,Vw\right]=\tfrac{x}{\sqrt2}\,v,
\label{eq:plushalf}
\end{equation}
and on the plane it gives $\sqrt2\,V^Tv+Kw=xw$. So $c^+$ is also an eigenvector of $A$ with the level of its fragment.

Both constructions preserve scalar products, and every $c^+$ is orthogonal to every $c^-$. Orthonormal eigenbases of the two fragments therefore provide $|S|+|C|$ symmetric and $|S|$ antisymmetric orthonormal eigenvectors of $A$. Their number, $2|S|+|C|$, is the number of atoms, so no level is missing. The monic polynomials $P(G)$ and $P(G_+)P(G_-)$ have the same roots with the same multiplicities and are equal. This is statement (i).

\paragraph{Nodal embedding.}
Nodes can also lie away from a mirror plane. Let deletion of a set $Z$ of atoms from $G$ leave separate copies of a graph $H$. Place an eigenvector $u$ of $H$, with a chosen sign, on each copy, and zero on $Z$. Equation \eqref{eq:local} then holds on every copy, because the deleted neighbours contribute nothing. It holds throughout $G$ if, in addition,
\begin{equation}
\sum_{j\sim z}c_j=0\qquad\text{for each } z\in Z .
\label{eq:node}
\end{equation}
Under this condition, the level of $u$ is a level of $G$.

\paragraph{The chains.}
Suppose that $b+1=q(a+1)$. Then $b=qa+(q-1)$, and $L_b$ consists of $q$ copies of $L_a$ separated by $q-1$ single atoms. Let $\bar u$ denote $u$ in reversed order. The vector
\begin{equation}
c=(u,\,0,\,-\bar u,\,0,\,u,\,0,\,-\bar u,\dots)
\label{eq:chainembed}
\end{equation}
has opposite amplitudes on the two sides of each separating atom. Condition \eqref{eq:node} is fulfilled, and each eigenvector $u$ of $L_a$ gives an eigenvector of $L_b$. The map from $u$ to $c$ is linear and injective, so multiplicities are retained and $L_a$ is subspectral to $L_b$.

For the converse, let $L_a$ be subspectral to $L_b$, and let $\xi$ be the highest level of $L_a$. Since the chain is connected and its bond weights are positive, the Perron--Frobenius theorem provides an eigenvector with all amplitudes $u_1,\dots,u_a$ positive. Define a sequence by
\begin{equation}
c_0=0,\qquad c_1=u_1,\qquad c_{j+1}=\xi c_j-c_{j-1}.
\label{eq:sequence}
\end{equation}
It reproduces $u_1,\dots,u_a$ and then gives $c_{a+1}=0$. The next term is $c_{a+2}=-c_a$. The recursion has the same form in both directions, so
\begin{equation}
c_{a+1+j}=-c_{a+1-j}\qquad(0\le j\le a+1).
\label{eq:reflection}
\end{equation}
The second block of $a$ terms is negative, and it ends in another zero at index $2(a+1)$. Repetition shows that, among positive indices, the zeros stand exactly at the multiples of $a+1$.

An eigenvector of $L_b$ with level $\xi$ has a nonzero first amplitude, since otherwise \eqref{eq:local} would make all its amplitudes vanish. After scaling, it coincides with $c_1,\dots,c_b$, and the equation at its last atom requires $c_{b+1}=0$. Consequently $a+1$ divides $b+1$, and statement (ii) is proved. The converse used the highest level alone: a chain $L_b$ that contains the highest level of $L_a$ contains all levels of $L_a$.

\paragraph{Anthracene.}
Choose the node set $Z=\{t_2,t_6,b_3,b_4,b_5\}$. The other nine atoms form three allyl chains, $t_1b_1b_2$, $t_3t_4t_5$ and $t_7b_7b_6$. For $\xi=\pm\sqrt2$ the allyl eigenvector is $(1,\xi,1)$. With signs $+,-,+$ on the three chains, the amplitudes are
\begin{equation}
\begin{aligned}
(t_1,\dots,t_7)&=(1,\,0,\,-1,\,-\xi,\,-1,\,0,\,1),\\
(b_1,\dots,b_7)&=(\xi,\,1,\,0,\,0,\,0,\,1,\,\xi).
\end{aligned}
\label{eq:embedding}
\end{equation}
The neighbour sums at the nodes are
\begin{equation}
\begin{aligned}
t_2:&\quad t_1+t_3=1-1=0, & t_6:&\quad t_5+t_7=-1+1=0,\\
b_3:&\quad b_2+b_4+t_3=1+0-1=0, & b_5:&\quad b_4+b_6+t_5=0+1-1=0,\\
b_4:&\quad b_3+b_5=0. &&
\end{aligned}
\label{eq:sums}
\end{equation}
Thus \eqref{eq:embedding} is an orbital of anthracene with level $\xi$. Exchange of the two rows by $\mu$ gives another. The two are linearly independent, because $t_2$ is zero in the first and 1 in the second while the first is not zero. Each of the levels $\pm\sqrt2$ is therefore at least twofold.

An upper bound follows from \eqref{eq:local}. Given $t_1$ and $b_1$, the equations at these atoms fix $t_2$ and $b_2$; the equations at position 2 fix $t_3$ and $b_3$, and so on to position 7. An eigenvector is determined by two numbers, so no level of anthracene is more than twofold. The multiplicity of $\pm\sqrt2$ is exactly two.

For the level $0$, set $t_1=f$ and $b_1=g$. The same propagation gives
\begin{equation}
\begin{aligned}
(t_1,\dots,t_7)&=(f,\,-g,\,-f,\,2g,\,f,\,-3g,\,-f),\\
(b_1,\dots,b_7)&=(g,\,-f,\,-g,\,2f,\,g,\,-3f,\,-g).
\end{aligned}
\label{eq:zero}
\end{equation}
The equations at $t_7$ and $b_7$ are $t_6+b_7=-4g=0$ and $b_6+t_7=-4f=0$. Hence $f=g=0$, no orbital with level $0$ exists, and statement (iii) is proved.

The embedding also shows which parameters the level $\xi$ does not need. A loop on an atom of $Z$ multiplies a zero amplitude, and the bonds $b_3b_4$ and $b_4b_5$ join nodes. Any change of these loops and of these two bond weights leaves \eqref{eq:embedding} an eigenvector with level $\xi$.

\subsection{What each route assumes}

Both routes assume the orthonormal basis, equal Coulomb integrals, and equal nearest-neighbour resonance integrals stated at the outset. For statement (i), both assume that the mirror preserves all loops and weights, and that every bond between the halves joins an atom to its own image.

The first route uses the block form \eqref{eq:blocks}, determinant operations, and division with remainder for polynomials in $x$. Its proofs of (i) and (ii) need neither eigenvectors nor the sign of any amplitude. Its treatment of anthracene assumes both mirrors. The symmetry of $A$ enters when the multiplicity of a root is read as a number of independent orbitals.

The second route assumes a real symmetric matrix from the start, because it counts orthonormal eigenvectors to prove (i). The converse in (ii) further assumes a connected chain with positive bond weights, as the Perron--Frobenius theorem requires. Its treatment of anthracene uses the node condition \eqref{eq:node}, the row exchange $\mu$ for the second orbital, and propagation along the rows for the upper bound. It does not use the factorisation (i) there.